**Q.** A local coupled-cluster calculation built on pair natural orbitals can recover more than 99 % of the correlation energy and still miss a polarizability by tens of per cent. Before I ask why, what are these orbitals, and what is thrown away?

**A.** One electron pair shows it most clearly, so take a closed-shell two-electron system such as He or H\(_2\). I use Hartree atomic units and real canonical RHF orbitals: one occupied orbital \(\phi_i\) with energy \(\varepsilon_i\), and virtual orbitals \(\phi_a,\phi_b\). The spin function is the singlet, so only the symmetric spatial function matters. To first order in the fluctuation potential (the Hamiltonian minus the sum of Fock operators),
\[ \psi(1,2)=\phi_i(1)\phi_i(2)+\sum_{ab}T_{ab}\,\phi_a(1)\phi_b(2),\qquad T=T^{\mathsf T}. \]
Single excitations are absent by Brillouin's theorem. The first-order equation is \([f(1)+f(2)-2\varepsilon_i]\psi^{(1)}=-(H-E)\,\phi_i\phi_i\), projected on products \(\phi_a\phi_b\). On the right the one-electron terms vanish, because \(\phi_a\phi_b\) differs from \(\phi_i\phi_i\) in both orbitals, and the exchange integral \(K_{ab}=(ia|ib)\) remains. On the left \(f(1)\) acts on the first index of \(T\) and \(f(2)\) on the second. With \(G=F-\varepsilon_i\), where \(F\) is the virtual block of the Fock matrix,
\[ GT+TG=-K. \tag{1} \]
This holds in any orthonormal virtual basis. In the canonical basis it gives \(T_{ab}=-K_{ab}/(\varepsilon_a+\varepsilon_b-2\varepsilon_i)\), and the MP2 energy is \(E_2=\sum_{ab}T_{ab}K_{ab}\). I assume \(G\) is positive definite, meaning that every virtual lies above \(\varepsilon_i\).

Integrating \(\psi\psi\) over one electron and counting both electrons gives the virtual block of the density, \(D=2TT^{\mathsf T}=2T^2\). Its eigenvectors are the pair natural orbitals (PNOs) and its eigenvalues \(n_a\) are their occupations. Orbitals with \(n_a<\tau\) are discarded. For many electrons each pair \(i\ge j\) has its own matrix \(T^{ij}\), and I use
\[ D^{ij}=\frac{2}{1+\delta_{ij}}\left(\tilde T T^{\mathsf T}+\tilde T^{\mathsf T}T\right),\qquad \tilde T=2T-T^{\mathsf T}. \]
For \(i=j\), \(\tilde T=T\) and this is \(2T^2\) again. With this prefactor the pair densities add up to the MP2 virtual density, which was tested for water. Other prefactors rescale \(\tau\).

Two assumptions define "ground-state PNOs" in all that follows. The spaces are built once, at zero field, and then frozen. The singles amplitudes of orbital \(i\) are expanded in the space of the pair \(ii\), unless I say otherwise. The response results below do not apply to PNOs rebuilt in the field.

**Q.** What decides whether an orbital has a large or a small occupation?

**A.** Equation (1) has the solution
\[ T=-\int_0^\infty e^{-sG}Ke^{-sG}\,ds . \]
To check it, note that \(G e^{-sG}Ke^{-sG}+e^{-sG}Ke^{-sG}G=-\frac{d}{ds}\left(e^{-sG}Ke^{-sG}\right)\). Hence \(GT+TG=\left[e^{-sG}Ke^{-sG}\right]_0^\infty=-K\), the upper limit vanishing because \(G>0\). For any vector \(v\), \(v^{\mathsf T}Kv\) is the Coulomb self-energy of the charge distribution \(\phi_i\sum_a v_a\phi_a\), which cannot be negative. The integrand is therefore positive semidefinite, and all eigenvalues \(t_a\) of \(T\) are \(\le0\). Since no pair \(\pm t\) occurs, \(T\) and \(T^2\) have the same eigenspaces, so \(T\) is diagonal in the PNO basis and \(n_a=2t_a^2\). In that basis the element \(ab\) of (1) reads \(G_{ab}t_b+t_aG_{ab}=-K_{ab}\). On the diagonal, with \(\Delta_a=G_{aa}=f_{aa}-\varepsilon_i\), it is \(2t_a\Delta_a=-K_{aa}\), so
\[ n_a=\frac{K_{aa}^2}{2\Delta_a^2}. \tag{2} \]
\(K_{aa}\) is the self-energy of the overlap density \(\rho_a=\phi_i\phi_a\) and is quadratic in \(\rho_a\), so \(n_a\) is quartic in it. An orbital that is small where \(\phi_i\) is large gets a very small occupation. A compact orbital can also get one, if \(\rho_a\) oscillates and \(\Delta_a\) is large. Equation (2) was tested against the eigenvalues of an independently computed MP2 density of H\(_2\).

**Q.** Why is a cut in \(n_a\) a sound criterion for the energy?

**A.** At the MP2 level the loss can be written down exactly. The Hylleraas functional is \(J[X]=2\,\mathrm{tr}(XK)+\mathrm{tr}[X(GX+XG)]\) for symmetric \(X\). Put \(X=T-\delta\). The first term gives \(2\,\mathrm{tr}(TK)-2\,\mathrm{tr}(\delta K)\). The second gives \(\mathrm{tr}[T(GT+TG)]-2\,\mathrm{tr}[\delta(GT+TG)]+\mathrm{tr}[\delta(G\delta+\delta G)]\), and by (1) this is \(-\mathrm{tr}(TK)+2\,\mathrm{tr}(\delta K)+2\,\mathrm{tr}(\delta^2G)\). The terms linear in \(\delta\) cancel, leaving \(J[X]=E_2+2\,\mathrm{tr}(\delta^2G)\). Let \(P\) project on the retained PNOs and take \(X=PTP\). Then \(\delta\) is diagonal, with entries \(t_a\) on the discarded orbitals, and
\[ J[PTP]-E_2=\sum_{a\,\in\,\rm disc}2t_a^2\Delta_a=\sum_{a\,\in\,\rm disc}n_a\Delta_a\;\le\;N_{\rm disc}\,\tau\,\max_a\Delta_a . \tag{3} \]
Reoptimizing the amplitudes in the retained space changes nothing for a single pair. Multiply (1) by \(P\) on both sides and use \(PT=TP\): the result is \((PGP)(PTP)+(PTP)(PGP)=-PKP\), so \(PTP\) already solves the truncated equation. The equality in (3) was tested, and the printed reoptimized losses agree with \(\sum n_a\Delta_a\) in all four digits.

For a pair \(ii\) the energy loss is thus linear in the discarded occupations. A diffuse PNO has a small \(n_a\), and its \(\Delta_a\) is not large enough to make up for it: for the most diffuse \(\pi_u\) PNO of H\(_2\) it is \(1.73\,E_h\), against \(1.56\,E_h\) for the leading one. Beyond MP2, (3) gives the order of magnitude only. For H\(_2\) at \(\tau=10^{-5}\) the sum is \(2.1\times10^{-4}\,E_h\), while the fully correlated ground state rises by \(8.3\times10^{-5}\,E_h\).

**Q.** Coupled-cluster theory is not variational. How can anything rigorous be said about its response?

**A.** For two electrons it is variational. Restrict the Hamiltonian to the orbitals \(\phi_i\) and the retained PNOs. The reference \(|0_{\rm HF}\rangle\), the singles and the doubles then span the whole two-electron space. The CCSD equations set all single and double components of \(e^{-\hat T}He^{\hat T}|0_{\rm HF}\rangle\) to zero, so this vector equals \(E|0_{\rm HF}\rangle\). Multiplying by \(e^{\hat T}\) gives \(He^{\hat T}|0_{\rm HF}\rangle=Ee^{\hat T}|0_{\rm HF}\rangle\), the full-CI equation in that space. EOM-CCSD diagonalizes \(e^{-\hat T}He^{\hat T}\) in the same complete space, and a similarity transformation preserves eigenvalues, so its roots are the full-CI roots. The argument also holds for \(H+\mathcal F\hat\mu\), with \(\hat\mu=x_1+x_2\) and the orbitals held fixed, which defines the orbital-unrelaxed polarizability through \(E(\mathcal F)=E_0-\tfrac12\alpha\mathcal F^2+\dots\). For H\(_2\) at \(\tau=10^{-5}\) the CI sum over states and a finite-field CCSD calculation both give \(\alpha_{xx}=3.148\) a.u., and their agreement was tested. With more than two electrons the bounds below are not theorems for coupled-cluster results, and I can offer only a numerical case.

**Q.** Then what does a truncation cost in the polarizability?

**A.** Let \(|0\rangle\) be the exact ground state in the basis, totally symmetric, and let \(x\) belong to another symmetry species, so that \(\langle0|\hat\mu|0\rangle=0\). In that species \(\mathcal A=H-E_0\) is positive, with lowest eigenvalue \(\omega_1\), the first excitation energy allowed in this polarization. Second-order perturbation theory gives \(\alpha=2\langle0|\hat\mu|\psi'\rangle\) with \(\mathcal A|\psi'\rangle=\hat\mu|0\rangle\). The first-order state is \(-\mathcal F\psi'\). Define \(L[\varphi]=2\langle\varphi|\hat\mu|0\rangle-\langle\varphi|\mathcal A|\varphi\rangle\) and insert \(\varphi=\psi'-\delta\):
\[ L=2\langle\psi'|\mathcal A|\psi'\rangle-2\langle\delta|\mathcal A|\psi'\rangle-\langle\psi'|\mathcal A|\psi'\rangle+2\langle\delta|\mathcal A|\psi'\rangle-\langle\delta|\mathcal A|\delta\rangle=\tfrac12\alpha-\langle\delta|\mathcal A|\delta\rangle . \]
Now keep \(|0\rangle\) exact but confine the response to the retained configurations, with projector \(\mathcal P\), and call \(\alpha_{\mathcal P}\) twice the maximum of \(L\) there. The optimal \(\varphi\) has no component outside \(\mathcal P\), so \((1-\mathcal P)\delta=(1-\mathcal P)\psi'\), and \(\|\delta\|\) is at least the norm of that component. Therefore
\[ \alpha-\alpha_{\mathcal P}=2\langle\delta|\mathcal A|\delta\rangle\;\ge\;2\omega_1\,\|(1-\mathcal P)\psi'\|^2 . \tag{4} \]
Equation (3) is an upper bound on an error in terms of \(\tau\). Equation (4) is a lower bound in terms of a quantity that \(\tau\) does not control.

The orbital form appears at the uncoupled level, where \(|0\rangle=\phi_i\phi_i\) and \(\mathcal A\) is replaced by \(G\) on the singles. With the normalized singlet \(|ia\rangle=(\phi_i\phi_a+\phi_a\phi_i)/\sqrt2\) and \(\mu_a=\langle i|x|a\rangle\), one has \(\hat\mu\,\phi_i\phi_i=\sqrt2\sum_a\mu_a|ia\rangle\). Then \(\psi'=\sqrt2\sum_ax_a|ia\rangle\) with \(x=G^{-1}\mu\), and \(\alpha_0=2(\sqrt2)^2\mu^{\mathsf T}G^{-1}\mu=4\mu^{\mathsf T}x\). Equation (4) becomes
\[ \alpha_0-\alpha_{0,P}\ge4\Delta_{\min}\|(1-P)x\|^2, \tag{5} \]
where \(\Delta_{\min}\) is the smallest \(\varepsilon_a-\varepsilon_i\) of that symmetry. If the fluctuation potential is scaled by \(\lambda\) at fixed orbitals, then \(K\propto\lambda\) and \(n_a\propto\lambda^2\), while \(x\) does not depend on \(\lambda\). As \(\lambda\to0\) every occupation falls below any fixed \(\tau\), the energy error vanishes, and the whole polarizability is lost. No bound of the form "error in \(\alpha\) at most a constant times \(\tau\)", with a constant independent of \(\lambda\) as in (3), can therefore exist.

In an actual calculation the ground state is truncated too, \(|0\rangle\to|0\rangle-\delta_0\). In \(\alpha=2\langle0|\hat\mu\mathcal A^{-1}\hat\mu|0\rangle\) this adds \(-4\langle\delta_0|\hat\mu|\psi'\rangle\), which is linear in \(\delta_0\) and of either sign, whereas the energy is quadratic in \(\delta_0\). The total error of \(\alpha\) has no fixed sign.

**Q.** And in an excitation energy?

**A.** Let \(E_1<E_2\le\dots\) be the exact eigenvalues, in the basis, of the symmetry species of the excited state, with eigenvectors \(\psi_k\). Let \(\chi\) be the normalized lowest state in the retained space and \(W=\|(1-\mathcal P)\psi_1\|^2\). Since \(\chi=\mathcal P\chi\), the Cauchy–Schwarz inequality gives \(|\langle\chi|\psi_1\rangle|^2=|\langle\chi|\mathcal P\psi_1\rangle|^2\le1-W\). Expanding \(\chi\) in the \(\psi_k\),
\[ \Delta E_1=\sum_{k\ge2}|\langle\chi|\psi_k\rangle|^2(E_k-E_1)\ge\left(1-|\langle\chi|\psi_1\rangle|^2\right)(E_2-E_1)\ge W(E_2-E_1). \tag{6} \]
The excitation energy changes by \(\Delta\omega=\Delta E_1-\Delta E_0\). Both terms are positive, and only the second is controlled by \(\tau\). At lowest order \(\psi_1\) is a CIS state \(\sum_ac_a|ia\rangle\) and \(W=\|(1-P)c\|^2\), a fraction of a normalized orbital. For a Rydberg state that orbital is itself diffuse, so \(W\) need not be small. The proof needs the lowest state of its symmetry. The bound is weak when \(E_2-E_1\) is small, as in a dense Rydberg series in a large basis, and it says nothing when \(W\) is small.

**Q.** Power counting in \(\lambda\) is formal. Can the link to diffuseness be made quantitative?

**A.** It can in a model with one occupied s Gaussian \(N_se^{-\zeta r^2}\) and one virtual p shell \(N_p\,x\,e^{-\beta r^2}\). Since \(\int x^2e^{-2\beta r^2}d^3r=(\pi/2\beta)^{3/2}/4\beta\), the normalization is \(N_p=2\sqrt\beta\,(2\beta/\pi)^{3/4}\propto\beta^{5/4}\). By symmetry \(K\) is diagonal in \(p_x,p_y,p_z\), so each is a PNO. With \(\gamma=\zeta+\beta\) and \(N=N_sN_p\), the overlap density is \(\rho=Nxe^{-\gamma r^2}\), and its dipole is \(\mu=N(\pi/\gamma)^{3/2}/2\gamma\). The Fourier transform of \(e^{-\gamma r^2}\) is \((\pi/\gamma)^{3/2}e^{-k^2/4\gamma}\), and a factor \(x\) becomes \(i\,\partial/\partial k_x\), so
\[ \tilde\rho(\mathbf k)=N\left(\frac\pi\gamma\right)^{3/2}\left(-\frac{ik_x}{2\gamma}\right)e^{-k^2/4\gamma}=-i\mu k_xe^{-k^2/4\gamma}. \]
The Coulomb kernel is \(4\pi/k^2\), the angular average of \(k_x^2/k^2\) is \(1/3\), and \(\int e^{-k^2/2\gamma}d^3k=(2\pi\gamma)^{3/2}\). Hence
\[ K=\int\frac{d^3k}{(2\pi)^3}\frac{4\pi}{k^2}|\tilde\rho|^2=\frac{\mu^2}{2\pi^2}\cdot\frac13\,(2\pi\gamma)^{3/2}=\frac13\sqrt{\frac2\pi}\,\gamma^{3/2}\mu^2 . \]
From (2), \(K=\Delta\sqrt{2n}\). The uncoupled polarizability carried by the orbital is \(\alpha_a=4\mu^2/\Delta\). Substituting \(\mu^2=3\sqrt{\pi/2}\,\gamma^{-3/2}K\), the gap cancels:
\[ \alpha_a=12\sqrt{\pi/2}\,\gamma^{-3/2}\sqrt{2n}=12\sqrt\pi\,\gamma^{-3/2}\sqrt{n}. \tag{7} \]
The energy loss goes as \(n\) and the polarizability loss as \(\sqrt n\).

Take the round values \(\zeta=0.75\) and \(\beta=0.05\) bohr\(^{-2}\) on a nucleus of charge 2, so \(\gamma^{3/2}=0.8^{3/2}=0.7155\). The integrals give \(\mu=0.09415\) bohr and \(\Delta=0.78435\,E_h\). Then \(K=0.26596\times0.7155\times0.09415^2=0.001687\,E_h\), and \(n=0.001687^2/(2\times0.78435^2)=2.31\times10^{-6}\). Discarding the orbital costs \(n\Delta=1.8\times10^{-6}\,E_h\) in energy and \(21.27\times1.521\times10^{-3}/0.7155=0.0452\) a.u. in polarizability. Both closed forms were tested against numerical integrals and an MP2 density.

For \(\beta\to0\) the exponential is constant over any compact occupied orbital, so \(\rho\to N_px\phi_i\), \(\mu\propto\beta^{5/4}\) and \(K\propto\beta^{5/2}\). In a neutral two-electron atom a distant virtual electron sees the nucleus fully screened by the Coulomb term of the Fock operator, so \(f_{aa}\to0\) and \(\Delta\to-\varepsilon_i\). Thus \(n\propto\beta^5\) and \(\alpha_a\propto\beta^{5/2}\). For He with the cc-pVTZ s functions and one p shell, doubling \(\beta\) from \(2\times10^{-4}\) gave logarithmic slopes 4.991 and 2.493, tested against 5 and 5/2. In this one-shell model an extremely diffuse function is therefore unimportant for \(\alpha\) as well. The mismatch here concerns functions moderately more diffuse than the valence shell, whose \(n\) has dropped below \(\tau\) while \(\sqrt n\) still matters.

**Q.** A real basis has several functions of each symmetry. Does the single-function law survive?

**A.** Not as an equality. Equation (7) assumes one function per symmetry, whereas in a real basis \(G\) couples the PNOs. The mismatch it describes does survive. For H\(_2\) at \(R=1.4\) bohr in aug-cc-pVTZ, \(\tau=10^{-5}\) discards two of the five \(\pi_u(x)\) PNOs, with occupations \(8.2\times10^{-6}\) and \(4.1\times10^{-6}\). The correlation energy loses 0.21 %, but \(\alpha_{xx}\) falls from 4.602 to 3.148 a.u., an error of 32 %, and the lowest \(^1\Pi_u\) excitation energy, 14.43 eV in this basis, rises by 8.30 eV. Adding back a single orbital, the discarded part of the field response with \(\langle r^2\rangle=15.1\) bohr\(^2\), reduces the error of \(\alpha_{xx}\) to 0.005 a.u. For water in aug-cc-pVDZ, CCSD at the same \(\tau\) loses 0.37 % of the correlation energy and 27 % of \(\alpha_{xx}\).

Perturbation-aware spaces add the density of a low-order response vector to the MP2 density before the orbitals are selected. With the same number of orbitals and a field along \(x\), the error of \(\alpha_{xx}\) drops to 0.27 % in H\(_2\) and 0.37 % in water. The price is a larger loss of correlation energy, 0.80 % and 1.56 %. Such a space need not serve a perturbation other than the one it was built for: one made for the \(x\) component of the \(^1\Pi_u\) state of H\(_2\) gives that component to 0.008 eV, but misses the degenerate \(y\) component by 5.1 eV.

For two electrons, the MP2 energy loss is linear in the discarded occupations, whereas the polarizability loss at fixed ground state and the rise of the excited state have lower bounds set by discarded weights that \(\tau\) does not control.
